# Three molecules at a time: the leading correction to Kirkwood superposition

The pair distribution function $g$ describes how the molecules of a fluid are arranged two at a time, and the triplet distribution function $g_3$ does so three at a time. The Kirkwood superposition approximation replaces the triplet function by a product of three pair functions:

$$g_3(123)\approx g(12)\,g(13)\,g(23).$$

The seven problems below derive the first density correction to this product, turn it into a volume for hard spheres, and evaluate it for a model of compressed methane process gas.

## Premises and notation

The fluid is classical, homogeneous and in equilibrium at temperature $T$, with one component and number density $\rho$. We write $\beta=1/k_BT$. A label such as 1 stands for the position $\mathbf r_1$, and $r_{ij}$ is the distance between molecules $i$ and $j$. The potential energy of $N$ molecules is a sum of spherically symmetric pair terms,

$$U_N=\sum_{i<j}u(r_{ij}).$$

The **Mayer function** measures how far the Boltzmann factor of a pair departs from one:

$$f_{ij}=f(r_{ij})=e^{-\beta u(r_{ij})}-1 .$$

It is negative where the pair energy is positive, and positive where the pair energy is negative. The Boltzmann factor of $n$ molecules is then

$$E_n=e^{-\beta U_n}=\prod_{i<j\le n}(1+f_{ij}),\qquad E_1=1 .$$

We take $f$ to be bounded, absolutely integrable and vanishing at large distance. We also take the potential to be stable, meaning that $U_N/N$ has a lower bound independent of $N$ and of the positions. By the Ruelle–Penrose theorem, the activity series used below then have a nonzero radius of convergence in the infinite-volume limit. We work in the gas phase, inside that radius.

In the grand canonical ensemble at volume $V$ and activity $z$, the partition function is

$$\Xi=\sum_{N\ge0}\frac{z^N}{N!}\int e^{-\beta U_N}\,d^3r_1\cdots d^3r_N .$$

The activity is normalised so that $z=\rho$ for an ideal gas. The density of ordered sets of $n$ distinct molecules at the positions $1,\dots,n$ is

$$\rho_n=\frac1\Xi\sum_{m\ge0}\frac{z^{n+m}}{m!}\int e^{-\beta U_{n+m}}\,d^3r_{n+1}\cdots d^3r_{n+m}. \tag{1}$$

The distribution functions are $g_n=\rho_n/\rho^n$, with $\rho_1=\rho$ and $g=g_2$.

## Problem 1. The effect of one extra molecule

*Hold $n$ molecules at fixed positions, with $n=1$, 2 or 3. Expand $\rho_n$ to first order in $z$ beyond its leading term, and show that the coefficient stays finite as $V\to\infty$.*

**Solution.** The term $m=0$ of the sum in (1) is $z^nE_n$. The term $m=1$ contains one extra, mobile molecule, which we label 4 for every $n$. Because the energy is a sum of pair terms, its Boltzmann factor is $E_n$ times one factor $1+f_{i4}$ for each fixed molecule. The sum is therefore

$$z^nE_n\left[1+z\int\prod_{i=1}^n(1+f_{i4})\,d^3r_4+O(z^2)\right].$$

The denominator is $\Xi=1+zV+O(z^2)$. Dividing by it subtracts $zV$ inside the bracket. Since $V=\int d^3r_4$, the subtraction can be moved under the integral sign:

$$\rho_n=z^nE_n\left[1+zA_n+O(z^2)\right], \tag{2}$$

$$A_n=\int\left[\prod_{i=1}^n(1+f_{i4})-1\right]d^3r_4 . \tag{3}$$

When the product is multiplied out, the constant term cancels. Each remaining term contains at least one Mayer function, which is integrable, and any further factors are bounded. Hence $A_n$ has a finite limit as $V\to\infty$. From here on, integrals extend over all space.

## Problem 2. From activity to density

*Eliminate $z$ in favour of $\rho$. Find $g_n$ and the pair function to first order in $\rho$, and the pressure to second order.*

**Solution.** For $n=1$, equation (3) gives a constant that depends on temperature:

$$A_1=\int f_{14}\,d^3r_4=4\pi\int_0^\infty f(r)\,r^2\,dr . \tag{4}$$

Equation (2) reads $\rho=z+A_1z^2+O(z^3)$, and its inverse is $z=\rho-A_1\rho^2+O(\rho^3)$. It follows that

$$z^n=\rho^n\left[1-nA_1\rho+O(\rho^2)\right].$$

Insert this in (2) and divide by $\rho^n$:

$$g_n=E_n\left[1+\rho\,(A_n-nA_1)+O(\rho^2)\right]. \tag{5}$$

For $n=2$ the integrand of (3) is $f_{14}+f_{24}+f_{14}f_{24}$. Each of the first two terms integrates to $A_1$, because shifting the origin does not change an integral over all space. These two contributions cancel against $-2A_1$ in (5), which leaves

$$g(12)=(1+f_{12})\left[1+\rho\,C_{12}+O(\rho^2)\right],\qquad C_{12}=\int f_{14}f_{24}\,d^3r_4 . \tag{6}$$

The prefactor is the direct interaction of the pair. The term $\rho C_{12}$ is an indirect correlation, carried by a mobile molecule that interacts with both members of the pair.

The pressure follows from $\beta PV=\ln\Xi$, which gives $\rho=z\,\partial(\beta P)/\partial z$. Integration yields $\beta P=z+\tfrac12A_1z^2+O(z^3)$, and elimination of $z$ gives

$$\beta P=\rho-\tfrac12A_1\rho^2+O(\rho^3). \tag{7}$$

## Problem 3. What superposition misses

*Expand $g_3$ to first order in $\rho$ and compare it with the product of three pair functions. Express the difference as a free energy.*

**Solution.** For $n=3$ the integrand of (3) has seven terms:

$$\begin{aligned}&(1+f_{14})(1+f_{24})(1+f_{34})-1\\&\quad=(f_{14}+f_{24}+f_{34})+(f_{14}f_{24}+f_{14}f_{34}+f_{24}f_{34})+f_{14}f_{24}f_{34}.\end{aligned}$$

The first group integrates to $3A_1$ and the second to $C_{12}+C_{13}+C_{23}$. The last term defines a new quantity with the dimension of a volume:

$$\tau(123)=\int f_{14}f_{24}f_{34}\,d^3r_4 . \tag{8}$$

Equation (5) becomes

$$g_3(123)=E_3\left[1+\rho\,(C_{12}+C_{13}+C_{23}+\tau)+O(\rho^2)\right]. \tag{9}$$

Now multiply three copies of (6). Their prefactors combine to $E_3$, so

$$g(12)\,g(13)\,g(23)=E_3\left[1+\rho\,(C_{12}+C_{13}+C_{23})+O(\rho^2)\right].$$

The product reproduces the direct interactions and all three pair integrals, but it lacks $\tau$. Dividing the bracket of (9) by the bracket of the product gives the central result:

$$\boxed{g_3(123)=g(12)\,g(13)\,g(23)\left[1+\rho\int f_{14}f_{24}f_{34}\,d^3r_4+O(\rho^2)\right]} \tag{10}$$

We call the bracket in (10) the correction factor $K$. It tends to one as $\rho\to0$, so superposition holds in the zero-density limit. For any triangle with $E_3\neq0$ and $\tau\neq0$, superposition has an error of first order in the density. This error arises with pair forces alone, because one mobile molecule can interact with all three fixed molecules at once.

If molecule 3 is moved far from the other two, $f_{34}$ tends to zero at each fixed $\mathbf r_4$. Since $f_{34}$ is bounded and $f_{14}f_{24}$ is integrable, dominated convergence gives $\tau\to0$. The correction therefore fades as any one molecule leaves the group.

Where $E_3\neq0$, define the potentials of mean force by $w_n=-k_BT\ln g_n$. The part of the triplet potential that is not a sum of pair potentials of mean force is

$$\Delta w=w_3-w_2(12)-w_2(13)-w_2(23)=-k_BT\ln K=-k_BT\rho\,\tau+O(\rho^2). \tag{11}$$

A negative $\tau$ thus raises the free energy of the triangle and makes it less probable than superposition predicts.

## Problem 4. Hard spheres

*Evaluate $A_1$, $C_{12}$ and $\tau$ for hard spheres of diameter $\sigma$. Decide whether the correction vanishes for three spheres in a line and for three spheres on an equilateral triangle.*

**Solution.** The pair energy is infinite for $r<\sigma$ and zero beyond. Hence $f=-1$ for $r<\sigma$ and $f=0$ otherwise. Each fixed molecule is surrounded by an **exclusion sphere** of radius $\sigma$, twice the radius of the molecule, which the centre of molecule 4 cannot enter. Equation (4) gives $A_1=-4\pi\sigma^3/3$.

The product $f_{14}f_{24}$ equals $+1$ in the lens shared by two exclusion spheres and zero elsewhere. For centres a distance $d\le2\sigma$ apart, the lens consists of two equal caps:

$$C_{12}=V_2(d)=2\int_{d/2}^{\sigma}\pi(\sigma^2-x^2)\,dx=\frac{\pi}{12}(4\sigma+d)(2\sigma-d)^2 . \tag{12}$$

The product $f_{14}f_{24}f_{34}$ equals $(-1)^3=-1$ inside all three exclusion spheres and zero elsewhere. If $V_3$ is their common volume, then

$$\tau=-V_3,\qquad K=1-\rho V_3+O(\rho^2). \tag{13}$$

The sign can be followed by counting. By (3), $-A_3$ is the volume of the union of the three exclusion spheres. The coefficient $A_3-3A_1$ in (5) is therefore the volume that their overlap frees for molecule 4. A region inside all three spheres is excluded once instead of three times, so it is freed twice. The three lenses count it three times, and subtracting $V_3$ removes the surplus.

For three non-overlapping molecules in a line, the outer centres are at least $2\sigma$ apart. Their exclusion spheres share no volume, so the first-order correction vanishes.

For an equilateral triangle of side $d$, each corner lies at $R=d/\sqrt3$ from the centroid. A point at distance $r$ from the centroid has a mean squared distance $r^2+R^2$ to the corners, so its farthest corner is at least $R$ away. The centroid attains this bound. Hence $V_3>0$ for $d<\sqrt3\,\sigma$, and $V_3=0$ for larger triangles.

## Problem 5. The common volume for an equilateral triangle

*Find $V_3$ in closed form for $0<d<\sqrt3\,\sigma$, and evaluate it for three hard spheres in contact.*

**Solution.** Put the origin at the centroid, call the corner positions $\mathbf c_i$, and take the axis normal to the triangle. Define $q=\sqrt{3\sigma^2-d^2}$. The three sphere surfaces meet at two vertices on the axis, at heights $\pm h$ with $h=\sqrt{\sigma^2-R^2}=q/\sqrt3$.

The three half-planes that run from the axis through the corners cut the common volume into three equal wedges of opening angle $2\pi/3$. In each wedge the farthest centre sets the boundary. Take the wedge opposite $\mathbf c_1$. It has one curved face of area $S_c$, lying on sphere 1, and two flat faces of area $S_f$ each.

*Volume from areas.* By the divergence theorem, the wedge volume $V_3/3$ is one third of the surface integral of $\mathbf r\cdot\mathbf n$, where $\mathbf n$ is the outward unit normal. The flat faces pass through the origin and contribute nothing. On the curved face, $\mathbf r=\mathbf c_1+\sigma\mathbf n$, so

$$V_3=\sigma S_c+\mathbf c_1\cdot\int_{\text{curved}}\mathbf n\,dS .$$

The vector areas of a closed surface add to zero, and each flat face has a normal component $\sqrt3/2$ along $\mathbf c_1$. The last term is thus $-\sqrt3RS_f$, which gives

$$V_3=\sigma S_c-d\,S_f .$$

*Flat faces.* Each is a segment of the circle in which two spheres intersect. That circle has radius $b=\sqrt{\sigma^2-d^2/4}$, and its centre lies at $p=d/(2\sqrt3)$ from the axis. The half-angle of the segment is $\psi=\arctan(h/p)=\arctan(2q/d)$, so

$$S_f=b^2\psi-ph=\left(\sigma^2-\frac{d^2}{4}\right)\psi-\frac{dq}{6}.$$

*Curved face.* This face has two edges, each of length $2b\psi$ and geodesic curvature $d/(2\sigma b)$, and two corners of interior angle $\gamma$. The Gauss–Bonnet theorem gives

$$\frac{S_c}{\sigma^2}+\frac{2d\psi}{\sigma}+2(\pi-\gamma)=2\pi,\qquad\text{so}\qquad S_c=2\sigma^2\gamma-2\sigma d\,\psi .$$

At a vertex, any two of the three sphere normals have the scalar product $\kappa=1-d^2/(2\sigma^2)$. The projections of normals 2 and 3 onto the tangent plane of sphere 1 are perpendicular to the two edges. They enclose an angle with cosine $(\kappa-\kappa^2)/(1-\kappa^2)=\kappa/(1+\kappa)$, and $\gamma$ is its supplement. Therefore $\tan^2(\gamma/2)=1+2\kappa=q^2/\sigma^2$.

Collecting the pieces,

$$V_3=4\sigma^3\arctan\frac q\sigma-d\left(3\sigma^2-\frac{d^2}{4}\right)\arctan\frac{2q}{d}+\frac{d^2q}{6}. \tag{14}$$

This tends to the full exclusion volume $4\pi\sigma^3/3$ as $d\to0$, and it vanishes at $d=\sqrt3\,\sigma$, as Problem 4 requires.

At contact, where $d\to\sigma$ from above, (14) gives $V_3/\sigma^3=$ 0.6718. By (9) and (12), the coefficient of $\rho\sigma^3$ in $g_3$ is then $(3V_2-V_3)/\sigma^3=$ 3.255. Superposition gives $3V_2/\sigma^3=$ 3.927, which overstates this coefficient by 20.6 %.

## Problem 6. An integral for a general pair potential

*Reduce (8) for an equilateral triangle to a form suited to numerical integration. Check it against the hard-sphere result.*

**Solution.** Give molecule 4 the spherical coordinates $(r,\theta,\phi)$ about the centroid, with the polar axis normal to the triangle. Place the corners at the azimuths $\pi$, $\pi/3$ and $-\pi/3$. By the law of cosines, the distances from molecule 4 to the corners obey

$$s_k^2=r^2+R^2+2rR\sin\theta\,\cos\!\left(\phi+\frac{2\pi k}{3}\right),\qquad k=0,1,2 .$$

The integrand is unchanged by reflection in the plane of the triangle and in each of the three bisecting planes. These mirrors divide space into 12 equivalent sectors, so

$$\tau=12\int_0^{\pi/3}d\phi\int_0^{\pi/2}\sin\theta\,d\theta\int_0^\infty f(s_0)f(s_1)f(s_2)\,r^2\,dr . \tag{15}$$

In this sector $s_0$ is the largest of the three distances. For hard spheres with $R<\sigma$, the product of Mayer functions is therefore $-1$ from the origin out to the radius at which $s_0=\sigma$, and zero beyond. That radius is

$$r_m=\sqrt{\sigma^2-R^2+R^2\mu^2}-R\mu,\qquad \mu=\sin\theta\cos\phi .$$

The radial integral equals $-r_m^3/3$, and (15) becomes

$$V_3=4\int_0^{\pi/3}d\phi\int_0^{\pi/2}r_m^3\sin\theta\,d\theta .$$

Numerical integration at $d=\sigma$ gives $V_3/\sigma^3=$ 0.6718, in agreement with (14).

## Problem 7. Dense methane at 300 K

*Model CH₄ gas at 300 K and a number density of 2 nm⁻³ as structureless molecules with the Lennard-Jones pair energy*

$$u(r)=4\varepsilon\left[\left(\frac\sigma r\right)^{12}-\left(\frac\sigma r\right)^{6}\right].$$

*Use the assumed model parameters $\sigma=$ 0.37 nm and $\varepsilon/k_B=$ 150 K. Find the pressure from (7). Then find the first-order correction to superposition for equilateral triangles with $d/\sigma=1$, $2^{1/6}$ and 1.4, and compare it with that for hard spheres of diameter $\sigma$.*

**Solution.** The reduced temperature is $T^*=k_BT/\varepsilon=$ 2, and the reduced density is $\rho\sigma^3=$ 0.101. The Mayer function is

$$f(r)=\exp\left\{-\frac{4}{T^*}\left[\left(\frac\sigma r\right)^{12}-\left(\frac\sigma r\right)^{6}\right]\right\}-1 . \tag{16}$$

It tends to $-1$ at short distance and crosses zero at $r=\sigma$. At the potential minimum, $r=2^{1/6}\sigma$, it reaches its maximum $e^{1/T^*}-1=$ 0.649. At large distance it decays as $r^{-6}$, so it is bounded and integrable, as the premises require.

*Pressure.* Equation (4) gives $A_1=$ 0.133 nm³. Truncated after the second-order term, (7) gives a model pressure of 7.18 MPa, compared with 8.28 MPa for an ideal gas of the same density.

*Signs.* Call the region within $\sigma$ of a fixed molecule its core. The function (16) is negative inside the core and positive outside. The sign of the integrand of $\tau$ therefore depends on how many cores contain molecule 4:

| Cores containing molecule 4 | Signs of the three factors | Contribution to $\tau$ |
|---|---|---|
| 3 | $-,-,-$ | negative |
| 2 | $-,-,+$ | positive |
| 1 | $-,+,+$ | negative |
| 0 | $+,+,+$ | positive |

For hard spheres the last three rows contribute zero, because $f$ vanishes outside the core. With attraction all four rows contribute, and the net sign has to be found by integration.

*Integration.* Insert (16) in (15) and measure lengths in units of $\sigma$, so that $\tau/\sigma^3$ depends on $T^*$ and $d/\sigma$ alone. We use a 6-point Gauss–Legendre rule in each angle and integrate numerically along the radius out to $4\sigma$. The hard-sphere column comes from (13) and (14) at the same $\rho\sigma^3$.

| $d/\sigma$ | $d$ (nm) | Lennard-Jones $\tau/\sigma^3$ | Lennard-Jones $\rho\tau$ (%) | Hard-sphere $-\rho V_3$ (%) |
|---|---|---|---|---|
| 1 | 0.370 | -0.270 | -2.74 | -6.81 |
| $2^{1/6}$ | 0.415 | -0.141 | -1.43 | -4.50 |
| 1.4 | 0.518 | -0.052 | -0.52 | -1.09 |

As a check on the angular integration, an 8-point rule in each angle gives $\tau/\sigma^3=$ -0.271 for the first row and -0.052 for the last.

*Result.* For the triangle of side $\sigma$, the Lennard-Jones correction is negative and smaller in magnitude than the hard-sphere correction. By (11), this triangle carries a first-order free energy $\Delta w=$ 0.71 meV beyond the sum of its three pair potentials of mean force. To first order in density, the model methane gas at 300 K has

$$K=\frac{g_3(123)}{g(12)\,g(13)\,g(23)}=1+\rho\,\tau$$

equal to 0.973 for this triangle, compared with 0.932 for hard spheres and 1 in the superposition approximation.